# Racah's operators $e_0,\dots,e_3$ and parameters $E^k$: comments on the result

**The result.** Within a configuration $f^N$ the Coulomb repulsion is $V=e_0E^0+e_1E^1+e_2E^2+e_3E^3$. The operators carry the labels $W$ of $SO(7)$ and $U$ of $G_2$ as follows: $e_0,e_1$ have $(000)(00)$, $e_2$ has $(400)(40)$, $e_3$ has $(220)(22)$. The parameters are

$$E^0=F_0-10F_2-33F_4-286F_6,\qquad E^1=\tfrac19(70F_2+231F_4+2002F_6),$$
$$E^2=\tfrac19(F_2-3F_4+7F_6),\qquad E^3=\tfrac13(5F_2+6F_4-91F_6).$$

**Premises.** All $N$ electrons share one real radial function $R(r)$ with $l=3$. The repulsion is the non-relativistic $e^2/4\pi\varepsilon_0r_{12}$, and matrix elements to other configurations are left out. The radial integrals are
$$F^k=\frac{e^2}{4\pi\varepsilon_0}\int_0^\infty\!\!\int_0^\infty\frac{r_<^k}{r_>^{k+1}}R^2(r_1)R^2(r_2)\,r_1^2r_2^2\,dr_1dr_2,$$
and the reduced ones are $F_0=F^0$, $F_2=F^2/15^2$, $F_4=F^4/33^2$, $F_6=(5/429)^2F^6$.

## 1. On "the Coulomb operator": from $F_k$ to pair operators

Use seven real $f$ orbitals $a,b,c,d,\dots$. The $7\times7$ matrices on them transform under rotations as $3\otimes3$, so each rank $k=0,\dots,6$ occurs once. Symmetric matrices have $k=0,2,4,6$ and antisymmetric ones $k=1,3,5$. For each $k$ choose $2k+1$ Hermitian matrices $H^{kq}$ with $\mathrm{Tr}(H^{kq}H^{k'q'})=\delta_{kk'}\delta_{qq'}$: real for even $k$, $i$ times a real matrix for odd $k$. Define for two electrons

$$t_k=\sum_qH^{kq}(1)H^{kq}(2),\qquad \langle ab|t_k|cd\rangle=\sum_qH^{kq}_{ac}H^{kq}_{bd}.$$

The trace over the 49 orbital pair states gives the orthogonality used below:
$$\mathrm{tr}(t_kt_{k'})=(2k+1)\,\delta_{kk'} .$$
Also $H^{00}=1/\sqrt7$, so $t_0=1/7$.

The multipole expansion gives $V=\sum_{i<j}\sum_kF^k\,C^k(i)\cdot C^k(j)$. Parity and the triangle rule leave $k=0,2,4,6$. Inside the shell the components of $C^k$ are proportional to the $H^{kq}$ with one common factor, so $C^k(1)\cdot C^k(2)=\gamma_kt_k$. The factor follows from the sum of squared matrix elements, evaluated with the addition theorem:

$$(2k+1)\gamma_k=\sum_{qmm'}|\langle3m|C^k_q|3m'\rangle|^2=\frac{49}{2}\int_{-1}^1P_3(x)^2P_k(x)\,dx .$$

Half the integral is $4/105$, $2/77$, $100/(21\cdot143)$ for $k=2,4,6$. With the definitions of $F_k$ each pair contributes

$$V_{12}=F_0+84F_2\,t_2+154F_4\,t_4+924F_6\,t_6. \tag{1}$$

## 2. On "$SO(7)$ and $G_2$": which matrices generate what

The 21 antisymmetric matrices, ranks 1, 3, 5, generate $SO(7)$, the rotations of the real orbitals. Ranks 1 and 5 close among themselves. Rank 1 is the angular momentum, so its commutators preserve rank. The commutator of two rank-5 matrices is antisymmetric and could hold ranks 1, 3, 5, but its rank-3 part is proportional to

$$\begin{Bmatrix}5&5&3\\3&3&3\end{Bmatrix}=0 .$$

The closed algebra has dimension $3+11=14$ and acts irreducibly on the seven orbitals, because its rank-1 part does. A central element would be a multiple of the unit matrix and antisymmetric, hence zero, so the compact algebra is semisimple. Its rank as a Lie algebra is at most 3, that of $SO(7)$. Among semisimple algebras of rank at most 3, dimension 14 belongs to $G_2$ alone.

The labels needed are these.

- The orbitals form $(100)$ and $(10)$.
- The 27 traceless symmetric matrices form $(200)$. The square of the highest vector of $(10)$ has weight $(20)$, and Weyl's formula gives $(20)$ dimension 27, so $(200)$ stays irreducible as $(20)=D+G+I$.
- The same argument with the fourth power gives $(400)\to(40)$, both of dimension 182.
- The antisymmetric matrices form $(110)$, which splits into the generators $P+H=(11)$ and the rest $F=(10)$.

Two-electron orbital functions $\sum_{ab}M_{ab}|ab\rangle$ are also labelled by matrices. Antisymmetry of the full state makes symmetric $M$ a spin singlet and antisymmetric $M$ a triplet. Hence $^1S$ is $(000)(00)$; $^1D,{}^1G,{}^1I$ are $(200)(20)$; $^3P,{}^3H$ are $(110)(11)$; and $^3F$ is $(110)(10)$.

## 3. On the labels: a count of scalars

The operators $t_2,t_4,t_6$ are built from pairs of $(200)$ matrices, symmetrically in the two electrons. They are the three rotational scalars in the symmetric square

$$[(200)^2]_{\rm sym}=(000)+(200)+(220)+(400),\qquad 378=1+27+168+182 .$$

$(000)$ holds one scalar and $(200)=D+G+I$ holds none. The share of $(220)$ follows from the odd ranks. There the three scalars $t_1,t_3,t_5$ lie in

$$[(110)^2]_{\rm sym}=(000)+(200)+(111)+(220),\qquad 231=1+27+35+168 .$$

$(111)$ is the space of antisymmetric three-orbital functions. The numbers of determinants with $M=6,5,4,3,2,1,0$ are $1,1,2,3,4,4,5$, so it contains $I,G,F,D,S$, once each. It therefore holds one scalar, and $(220)$ holds $3-1-0-1=1$. Back in the even ranks, $(400)$ holds $3-1-0-1=1$.

So $V_{12}$ has a constant part and one part in each of $(000)$, $(220)$, $(400)$. Parts with different $W$ are orthogonal under the trace.

## 4. On $e_1$: the scalar that is not a constant

The $SO(7)$ scalar is the sum over all symmetric matrices with equal weight. Completeness of these matrices gives

$$\langle ab|\,t_0+t_2+t_4+t_6\,|cd\rangle=\tfrac12(\delta_{ab}\delta_{cd}+\delta_{ad}\delta_{bc}).$$

The first term is 7 times the projector $\Pi_S$ on the normalised pair function $\sum_a|aa\rangle/\sqrt7$ with $L=0$. The second is the orbital exchange $X$, with $X=+1$ for singlets and $-1$ for triplets. Racah's choice of scale and constant is

$$e_0=\sum_{i<j}1,\qquad e_1=\sum_{i<j}\left[\tfrac97+2(t_2+t_4+t_6)\right]=\sum_{i<j}(1+X+7\Pi_S). \tag{2}$$

The two forms agree because $2t_0=2/7$. A pair gives $e_1=0$ for every triplet, 2 for $^1D,{}^1G,{}^1I$, and 9 for $^1S$.

## 5. On $e_3$: why triplets carry the factor $-3$

**A combination of two Casimir operators.** Let $\Gamma$ be the sum of squares of the total $G_2$ generators $\sum_iH^{kq}(i)$, $k=1,5$. For one electron $\sum_q(H^{kq})^2=(2k+1)/7$, so $\Gamma=2$. Casimir's operator of $G_2$ has the eigenvalue

$$g(u_1u_2)=\tfrac1{12}(u_1^2+u_2^2+u_1u_2+5u_1+4u_2)$$

up to scale, with $g(10)=\frac12$. Hence $\Gamma=4g$. Define

$$\Omega=\tfrac12\mathbf L^2-12\,g(U)=\tfrac12\mathbf L^2-3\Gamma .$$

For one electron $\Omega=6-6=0$, so $\Omega=\sum_{i<j}\omega_{ij}$ is a pure pair operator. Since $\mathrm{Tr}\,l_z^2=28$, one has $\mathbf l_1\cdot\mathbf l_2=28t_1$ and

$$\omega=28t_1-6(t_1+t_5)=22t_1-6t_5 .$$

With $g(00)=0$, $g(10)=\frac12$, $g(11)=1$, $g(20)=\frac76$ its values on pair states are

$$\omega:\quad {}^3P\;{-11},\quad {}^3F\;0,\quad {}^3H\;3,\quad {}^1S\;0,\quad {}^1D\;{-11},\quad {}^1G\;{-4},\quad {}^1I\;7 .$$

**Its labels.** $\omega$ lies in the symmetric square of the $G_2$ generators, $(00)+(20)+(22)$, with dimensions $105=1+27+77$. The two rotational scalars there are $t_1$ and $t_5$. The $G_2$ scalar is $t_1+t_5$, and $\omega$ is orthogonal to it because $3\cdot22-11\cdot6=0$. $(20)=D+G+I$ has no rotational scalar, so $\omega$ belongs to $(22)$. Of the $SO(7)$ pieces $(000),(200),(111),(220)$ the last alone is large enough to hold 77 dimensions. Hence $\omega$ belongs to $(220)(22)$.

**From odd to even ranks.** Equation (1) contains even ranks, while $\omega$ is written in odd ones. Put $R_{ac|bd}=\langle ab|\omega|cd\rangle$. It is antisymmetric in $ac$ and in $bd$, and unchanged when the two pairs are swapped. The part of such a tensor that is antisymmetric in all four indices belongs to $(111)$. It is absent here, which means

$$R_{ac|bd}+R_{cb|ad}+R_{ba|cd}=0. \tag{3}$$

Now define

$$e_3=\sum_{i<j}(2X_{ij}-1)\,\omega_{ij},\qquad T_{ac|bd}=\langle ab|(2X-1)\omega|cd\rangle=2R_{bc|ad}-R_{ac|bd}. \tag{4}$$

Exchanging $a$ and $c$ changes $T$ by

$$T_{ca|bd}-T_{ac|bd}=2\,(R_{ac|bd}+R_{cb|ad}+R_{ba|cd})=0 .$$

So $T$ is symmetric in $ac$, and by the swap of pairs also in $bd$. Thus $e_3$ is a combination of even-rank operators. $X$ commutes with rotations applied to both electrons, so the labels remain $(220)(22)$. By the count in section 3, $e_3$ spans the one $(220)$ part of the Coulomb operator. Its pair values are $+\omega$ for singlets and $-3\omega$ for triplets.

**Its coefficients.** Write $(2X-1)\omega=\sum_kb_kt_k$. Orthogonality to the constant gives $b_0=0$. Adding the cyclic permutations of (4) over $a,c,b$ gives $-3$ times the left side of (3), so

$$T_{ac|bd}+T_{cb|ad}+T_{ba|cd}=0 .$$

On orbitally symmetric pairs the operator acts through its part symmetric in $ab$:

$$\tfrac12(T_{ac|bd}+T_{bc|ad})=-\tfrac12T_{ab|cd}=-\tfrac12\sum_kb_k\sum_qH^{kq}_{ab}H^{kq}_{cd}.$$

The last inner sum is the projector on the symmetric pair state with $L=k$. The singlet value is therefore $-b_L/2$, and the values $-11,-4,7$ give

$$(2X-1)\omega=22t_2+8t_4-14t_6. \tag{5}$$

## 6. On $e_2$: coefficients that equal eigenvalues

The remaining combination $b_2t_2+b_4t_4+b_6t_6$ is orthogonal to $t_2+t_4+t_6$ and to (5):

$$5b_2+9b_4+13b_6=0,\qquad 5\cdot11\,b_2+9\cdot4\,b_4-13\cdot7\,b_6=0 .$$

The solution is $(5b_2,9b_4,13b_6)\propto(-11,18,-7)$. Racah's scale makes this

$$e_2=\sum_{i<j}(286t_2-260t_4+70t_6). \tag{6}$$

By the count in section 3 it lies in $(400)$, which stays irreducible as $(40)$. Tensors of type $(400)$ are symmetric in all four indices and traceless. Hence $T_{ac|bd}=T_{ab|cd}$, and

$$286t_2-260t_4+70t_6=286\,\Pi_D-260\,\Pi_G+70\,\Pi_I ,$$

where $\Pi_L$ projects on the singlet pair state with that $L$. The operator vanishes on triplets because its matrix elements are symmetric in $ab$. It vanishes on $^1S$ because the trace is zero.

## 7. On "the parameters $E^k$": the inversion

Insert (2), (5) and (6) into $V_{12}=\sum_ke_kE^k$ and compare with (1):

$$\begin{aligned}
F_0&=E^0+\tfrac97E^1,\\
84F_2&=2E^1+286E^2+22E^3,\\
154F_4&=2E^1-260E^2+8E^3,\\
924F_6&=2E^1+70E^2-14E^3 .
\end{aligned}$$

The weights 5, 9, 13 of the trace make the three columns orthogonal, so each parameter is isolated by one weighted sum of the last three lines.

*For $E^1$*, weight the lines with $5,9,13$ and add: $420F_2+1386F_4+12012F_6=54E^1$. Division by 6 gives $9E^1=70F_2+231F_4+2002F_6$.

*For $E^2$*, multiply additionally by $286,-260,70$. With $\kappa=5\cdot286\cdot84$ the sum is
$$\kappa F_2-3\kappa F_4+7\kappa F_6=(5\cdot286^2+9\cdot260^2+13\cdot70^2)E^2=9\kappa E^2 .$$

*For $E^3$*, multiply instead by $22,8,-14$. With $\mu=22\cdot84$ the sum is
$$5\mu F_2+6\mu F_4-91\mu F_6=(5\cdot22^2+9\cdot8^2+13\cdot14^2)E^3=3\mu E^3 .$$

*For $E^0$*, the first line gives $E^0=F_0-\frac97E^1=F_0-10F_2-33F_4-286F_6$.

These are the stated parameters. The pair values collected from sections 4 to 6 give all terms of $f^2$:

| Term | $W$, $U$ | Energy |
|---|---|---|
| $^3H$ | $(110)(11)$ | $E^0-9E^3$ |
| $^3F$ | $(110)(10)$ | $E^0$ |
| $^3P$ | $(110)(11)$ | $E^0+33E^3$ |
| $^1G$ | $(200)(20)$ | $E^0+2E^1-260E^2-4E^3$ |
| $^1D$ | $(200)(20)$ | $E^0+2E^1+286E^2-11E^3$ |
| $^1I$ | $(200)(20)$ | $E^0+2E^1+70E^2+7E^3$ |
| $^1S$ | $(000)(00)$ | $E^0+9E^1$ |

## 8. On $f^3$: the quartet separations need one parameter

Take the component of a quartet with all three spins up. Its orbital function is antisymmetric in every pair, so every pair is a triplet pair. Then $e_0=3$, $e_1=e_2=0$ and $e_3=-3\Omega$:

$$E({}^4L)=3E^0-3E^3\left[\tfrac12L(L+1)-12g(U)\right]. \tag{7}$$

The orbital functions form $(111)=S+D+F+G+I$. Irreducible representations of $G_2$ with dimension up to 35 are $S$, $F$, $P+H$ and $D+G+I$. Since $P$ is missing, $(111)\to(00)+(10)+(20)$, with $S$ in $(00)$, $F$ in $(10)$ and $D,G,I$ in $(20)$. Equation (7) gives

$$\begin{aligned}
{}^4I&:\;3E^0-21E^3, & {}^4F,{}^4S&:\;3E^0,\\
{}^4G&:\;3E^0+12E^3, & {}^4D&:\;3E^0+33E^3 .
\end{aligned}$$

A direct route confirms the first entry. The $^4I$ state with $M=6$ is the determinant of $m=3,2,1$. Its pairs $[3,2]$ and $[3,1]$ are pure $^3H$. Lowering $[3,1]$ produces $\sqrt6\,[2,1]+\sqrt{12}\,[3,0]$, so $[2,1]$ is $^3H$ with weight $6/18=1/3$ and otherwise $^3F$. The coefficient of $E^3$ is $-9(1+1+\frac13)=-21$.

## 9. Numerical illustration: a model ion of the Nd³⁺ kind

Take a model ion with three $f$ electrons, as in Nd³⁺, and assumed radial integrals $F^2=$ 12.5 eV, $F^4=$ 7.8 eV and $F^6=$ 5.6 eV in the place of Hartree–Fock output. The numbers below are the model's. $F^0$ enters $E^0$ alone and cancels from differences within $f^3$.

The reduced integrals are $F_2=$ 55.6 meV, $F_4=$ 7.16 meV and $F_6=$ 0.761 meV. The formulas of section 7 then give

- $E^1=$ 785 meV,
- $E^2=$ 4.38 meV,
- $E^3=$ 83.8 meV, or $E^3/hc=$ 676 cm⁻¹.

Relative to $3E^0$, the common energy of $^4F$ and $^4S$, the quartets lie at

| Term | Formula | Energy (eV) |
|---|---|---|
| $^4I$ | $-21E^3$ | −1.76 |
| $^4F$, $^4S$ | $0$ | 0 |
| $^4G$ | $12E^3$ | 1.01 |
| $^4D$ | $33E^3$ | 2.77 |

Because $E^3$ is positive for these integrals, $^4I$ is the lowest quartet of the model, 1.76 eV below $^4F$ and $^4S$.